# Longitudinal Resistivity of a Degenerate Gas in the Lowest Landau Level

## Problem

Electrons of charge $-e$ and isotropic mass $m$ form a three-dimensional gas of fixed density $n$. A field $B$ along $z$ is strong enough that only the lower spin branch of the lowest Landau level is occupied. The gas is degenerate, $k_BT\ll E_F$, with $E_F$ measured from the bottom of this level. The scatterers are $n_i$ random point defects per volume, each with potential $u_0\delta(\mathbf r-\mathbf r_j)$. Neither $n_i$ nor $u_0$ depends on $B$.

Show that $\rho_{zz}$ grows as $B^2$, and find the coefficient. Work in the Born approximation and treat successive scatterings as incoherent. Then judge how well the law should hold in a wide semiconductor layer.

## Hints

1. Each filled guiding-centre orbital is a one-dimensional channel along $z$. How many are there per unit area, and what does fixed $n$ then require of $k_F$?
2. In the golden rule, sum over final guiding centres before summing over final momenta.
3. At the Fermi energy an electron has velocity $+v_F$ or $-v_F$. Which scattering events change the current, and by how much?
4. Keep the factor of $B$ in the transverse density of orbitals separate from the factor in the one-dimensional density of states.

## Solution

**Orbitals and density.** Take $\mathbf A=(0,Bx,0)$ and $l^2=\hbar/(eB)$. The lowest-level states are

$$\psi_{Xk}=\frac{\varphi_X(x)\,e^{ik_yy+ikz}}{\sqrt{L_yL_z}},\qquad 
\varphi_X=\frac{e^{-(x-X)^2/2l^2}}{(\pi l^2)^{1/4}},\qquad X=-l^2k_y ,$$

with energy $\varepsilon=\hbar^2k^2/2m$ above the level bottom. Since $k_y$ is spaced by $2\pi/L_y$, $X$ is spaced by $2\pi l^2/L_y$. Turning the sum over $X$ into an integral gives

$$\frac1{L_y}\sum_X|\varphi_X(x)|^2=\frac1{2\pi l^2}\int dX\,|\varphi_X(x)|^2=\frac1{2\pi l^2}. \tag{1}$$

This is the number of orbitals per unit transverse area. Each is filled from $-k_F$ to $k_F$, so

$$n=\frac1{2\pi l^2}\,\frac{2k_F}{2\pi}=\frac{k_F}{2\pi^2l^2},\qquad 
k_F=2\pi^2l^2n,\qquad v_F=\frac{\hbar k_F}{m}=\frac{2\pi^2\hbar l^2n}{m}. \tag{2}$$

A stronger field supplies more channels, so each holds fewer electrons and $v_F\propto1/B$. Also $E_F=\hbar^2k_F^2/2m\propto B^{-2}$. Full polarization at zero temperature requires $E_F<|g|\mu_BB$, which sets a lower limit on the field.

**Backscattering rate.** The mean defect potential only shifts the energy. The fluctuations of independently placed defects obey

$$\langle\delta V(\mathbf r)\delta V(\mathbf r')\rangle=\gamma\,\delta(\mathbf r-\mathbf r'),\qquad \gamma=n_iu_0^2 .$$

The averaged squared matrix element is therefore

$$\langle|M|^2\rangle=\gamma\int d^3r\,|\psi_{Xk}|^2|\psi_{X'k'}|^2
=\frac{\gamma}{L_yL_z}\int dx\,\varphi_X^2\varphi_{X'}^2 .$$

Sum over $X'$ with (1), and use $\int\varphi_X^2dx=1$:

$$\sum_{X'}\langle|M|^2\rangle=\frac{\gamma}{2\pi l^2L_z}.$$

On the backward branch $\sum_{k'}\delta(\varepsilon-\varepsilon')=L_z/(2\pi\hbar v_F)$. The golden rule gives

$$W=\frac{2\pi}{\hbar}\,\frac{\gamma}{2\pi l^2L_z}\,\frac{L_z}{2\pi\hbar v_F}
=\frac{\gamma}{2\pi l^2\hbar^2v_F}. \tag{3}$$

One factor of $B$ comes from $1/l^2$, the density of final orbitals. The other comes from $1/v_F$, the one-dimensional density of states. Hence $W\propto B^2$.

**Relaxation of the current.** An electric field $E$ along $z$ exerts the force $F=-eE$. Write the distribution as $f=f_0+(-\partial f_0/\partial\varepsilon)\chi$. For elastic scattering the steady linear Boltzmann equation is

$$Fv_i=\sum_f w_{if}(\chi_i-\chi_f),$$

where $w_{if}$ is the rate from state $i$ to state $f$. Try $\chi_\pm=\pm c$ for the two velocity directions, independent of $X$. Forward scattering connects equal values of $\chi$ and drops out, even when it moves the guiding centre. Backscattering connects $c$ to $-c$, so

$$Fv_F=W[c-(-c)]=2Wc,\qquad c=\frac{Fv_F}{2W}.$$

The remaining freedom, a constant added to $\chi$, changes the density and is excluded.

Each branch has $1/(4\pi^2l^2\hbar v_F)$ states per energy and volume. The current density is

$$j=-e\,\frac{v_Fc+(-v_F)(-c)}{4\pi^2l^2\hbar v_F}
=-\frac{ec}{2\pi^2l^2\hbar}
=\frac{e^2v_F}{4\pi^2l^2\hbar W}\,E .$$

Inserting (3),

$$\sigma_{zz}=\frac{e^2v_F}{4\pi^2l^2\hbar}\,\frac{2\pi l^2\hbar^2v_F}{\gamma}
=\frac{e^2\hbar v_F^2}{2\pi\gamma}. \tag{4}$$

After averaging over disorder, symmetry about $z$ removes $\sigma_{xz}$ and $\sigma_{yz}$, so $\rho_{zz}=1/\sigma_{zz}$. Use (2), then $l^4=\hbar^2/(e^2B^2)$:

$$\rho_{zz}=\frac{2\pi\gamma}{e^2\hbar}\,\frac{m^2}{4\pi^4\hbar^2l^4n^2}
=\frac{m^2\gamma}{2\pi^3e^2\hbar^3l^4n^2}
=\boxed{\frac{m^2\gamma B^2}{2\pi^3\hbar^5n^2}}. \tag{5}$$

Equivalently, $\rho_{zz}=2mW/(ne^2)$. At fixed $m$ and $n$, the growth of the resistivity is the growth of the backscattering rate.

**Level broadening.** The Kubo formula offers a second route. Let the self-energy satisfy

$$\Sigma=\frac{\gamma}{2\pi l^2}\int\frac{dk}{2\pi}\,G_k,\qquad G_k=\frac1{\varepsilon-\Sigma-\hbar^2k^2/2m}.$$

It is independent of $k$. Ladder corrections to the current vertex vanish because they integrate the odd velocity against an even function. With $v_k=\hbar k/m$,

$$\sigma_{zz}=\frac{e^2\hbar}{\pi}\,\frac1{2\pi l^2}\int\frac{dk}{2\pi}\,v_k^2(\operatorname{Im}G_k)^2 .$$

For weak disorder the total scattering rate is $2W$, half of it forward, so $|\operatorname{Im}\Sigma|=\hbar W$. Near each Fermi point $dk=d\xi/(\hbar v_F)$, and

$$\int d\xi\left(\frac{\hbar W}{\xi^2+\hbar^2W^2}\right)^2=\frac{\pi}{2\hbar W}.$$

The two Fermi points together restore $\sigma_{zz}=e^2v_F/(4\pi^2l^2\hbar W)$. A numerical solution at fixed density, in units $\hbar=m=e=1$ with $n=1/(2\pi^2)$ and $\gamma=0.002\pi$, gives an exponent of 1.9999 when the field is raised by a factor 1.5 from $l=1$.

**Interference.** Neither calculation includes interference between different scattering sequences. The overlap of $\varphi_X^2$ and $\varphi_{X'}^2$ falls as $e^{-(X-X')^2/2l^2}$, so a scattered electron moves sideways by only about $l$ and can soon revisit the same region. Raising $k_Fv_F/W$ does not by itself remove interference, because this sideways step stays about $l$. The size of the effect is not calculated here. Equation (5) is the incoherent result, not a claim about coherent transport as $T\to0$.

## A wide InGaAs layer

Consider a remotely doped In$_{0.53}$Ga$_{0.47}$As layer 200 nm wide, with field and current both in its plane. Rough typical inputs are $m=0.043\,m_e$, $|g|=4$, $n=3\times10^{16}$ cm$^{-3}$ and $T=2$ K. Full polarization begins at 8.35 T in this model.

Alloy disorder acts as the point scatterer; its screening by the electrons is left out at first and estimated below. Let the potential differ by $U=0.5$ eV between the two cation species, each cation occupying $\Omega=0.0506$ nm$^3$. The variance of random occupation gives

$$\gamma=x(1-x)U^2\Omega\simeq3149\ \text{meV}^2\,\text{nm}^3 .$$

At 12 T, $l=7.406$ nm, $k_F=0.03248$ nm$^{-1}$ and $E_F=0.935$ meV. Thus $\hbar v_F=2E_F/k_F=57.6$ meV nm, and

$$\hbar W=\frac{3149}{2\pi(7.406)^2(57.6)}\ \text{meV}\simeq0.159\ \text{meV},$$

$$\rho_{zz}=\frac{\hbar}{e^2}\,\frac{2\pi(3149)}{(57.6)^2}\ \text{nm}\simeq2.45\ \text{m}\Omega\,\text{cm}.$$

At 10 T the formula gives 1.70 m$\Omega$ cm; the ratio is $(12/10)^2=1.44$. Self-consistent broadening lowers the resistivity by 0.3% at 10 T and 1.4% at 12 T. The local exponent between these fields becomes 1.94.

Charged impurities and screening are larger corrections. For a rough background of $10^{15}$ cm$^{-3}$ and Thomas–Fermi screening, the Born backscattering rate of the impurities is 0.413 of the unscreened alloy rate at 10 T and 0.280 at 12 T. Adding these rates at fixed $n$ and impurity density would give the resistivity ratio

$$1.44\times\frac{1.280}{1.413}\simeq1.30 .$$

This corresponds to a local exponent of about 1.5. The Born rates are only a rough guide, however. For an impurity at the centre of an orbital, the quantity that plays the part of $\beta$ in Variation 1 is about 1.2 at 10 T and 1.4 at 12 T. Solving the one-dimensional scattering problem for each orbital around an impurity, with the same Thomas–Fermi potential, lowers the two fractions to about 0.29 and 0.15 for repulsive impurities, and to 0.12 and 0.09 for attractive ones. Added to the unscreened alloy rate, these give a local exponent of about 1.4 or 1.8. The attractive figures are the less reliable: that potential has a bound level about 1.5 meV (10 T) and 1.3 meV (12 T) below the level bottom, far more than $k_BT$, and an occupied bound level is not described by linear screening.

The electrons also screen the alloy potential, because the relevant wavevectors, $2k_F$ along the field and about $1/l$ across it, are not large compared with the inverse screening length. With a constant Thomas–Fermi screening length the alloy rate falls to about 0.43 of its bare value at 10 T and 0.36 at 12 T, which by itself lowers the exponent to about 1.0. That estimate ignores the finite width of the orbitals, which weakens the screening at short transverse wavelengths. Including the width, through a factor $e^{-q_\perp^2l^2/2}$ in the response, gives 0.59 and 0.53, and an exponent of about 1.4. Replacing the Thomas–Fermi response by the static response at $2k_F$ and 2 K, with the same factor, gives 0.49 and 0.45, and an exponent of about 1.6. The effective $\gamma$ therefore depends on $B$, and a clear $B^2$ law should not be expected in this layer even without charged impurities. The two corrections compound. Adding the beyond-Born impurity rates to the screened alloy rate, with the same screening for both, gives an exponent of about 0.1 (repulsive) or 0.8 (attractive) with the constant screening length, and about 0.5 or 1.2 with the orbital-width factor.

Nonparabolicity raises $\rho_{zz}$ by 7–9% through the Fermi velocity alone; band mixing also changes the alloy matrix element and can offset part of this rise. An equipartition estimate, which overstates the scattering in a degenerate gas when phonon energies exceed $k_BT$, puts deformation-potential scattering by acoustic phonons at 0.4% of the bare alloy strength. Unscreened piezoelectric scattering is of similar size if the piezoelectric constant is near 0.1 C/m$^2$, and it varies as the square of that constant. The magnetic length is about 4% of the layer width, which supports a bulk description away from the edges. Uniform density across the layer is assumed; in a device it requires compositional grading, with a band-edge rise of about 0.2 eV from the centre to each edge. The stated composition then cannot hold throughout the layer, and $\gamma$, $m$ and $g$ all vary with depth. A rough interpolation for InGaAlAs grading raises $m$ by about a quarter at the edges and lowers $|g|$ enough to move the polarization onset there to about 10 T.

Two reservations have no calculated correction here. The zero-field interaction parameter is $r_s\simeq1.17$, but it understates the interaction here because $E_F$ falls as $B^{-2}$. The unscreened Coulomb energy at the distance $(3/4\pi n)^{1/3}$ is about 0.6 of the zero-field Fermi energy, but about 3.9 times $E_F$ at 10 T and 5.6 times at 12 T, so interaction effects beyond static screening may be large. Also, $\hbar W/k_BT$ is 0.64 at 10 T and 0.92 at 12 T. If the dephasing rate were about $k_BT/\hbar$, it would exceed the backscattering rate by a factor of only about 1.6 at 10 T and 1.1 at 12 T, so dephasing alone would not clearly justify the incoherent assumption. The resistivities above are model values, not predictions of a measured curve.

## Variation 1: a stronger defect

*When does the Born treatment of one defect fail?*

For a defect at the origin, combine the degenerate orbitals so that all but one vanish there. By (1), the remaining orbital has density $1/(2\pi l^2)$ at the defect. Within the lowest level its motion along $z$ sees $g_1\delta(z)$, with $g_1=u_0/(2\pi l^2)$.

Let the wave be $e^{ikz}+re^{-ikz}$ on the left and $te^{ikz}$ on the right. Continuity gives $t=1+r$. The slope jump gives

$$ik(t-1+r)=\frac{2mg_1}{\hbar^2}t .$$

Substituting $t=1+r$ and setting $\beta=g_1/(\hbar v_F)$,

$$ir=\beta(1+r),\qquad r=\frac{\beta}{i-\beta},\qquad |r|^2=\frac{\beta^2}{1+\beta^2}.$$

The Born value is $\beta^2$. For dilute defects that scatter independently, the first correction is thus

$$\rho_{zz}\simeq\rho_{zz}^{\rm Born}(1-\beta^2),\qquad \beta\propto B^2 ,$$

since $g_1\propto B$ and $1/v_F\propto B$. The quadratic law fails as $\beta$ approaches one: at $\beta=1$ the Born reflection probability is twice the value just found. Interference between defects is left out here, as before, and may matter at any $\beta$. For one alloy site at 12 T, $\beta=1.3\times10^{-3}$, so this correction is negligible in the example.

## Variation 2: a warmer gas

*Keep $n$ fixed and let $T$ rise, with the upper spin branch still empty. What replaces $B^2$?*

By (4), the conductivity at energy $\varepsilon$ is proportional to $v^2$, hence to $\varepsilon$. The number of states below $\varepsilon$ is proportional to $\sqrt\varepsilon$. Therefore

$$\frac{\sigma_{zz}(T)}{\sigma_{zz}(0)}=\frac1{E_F}\int_0^\infty\!\left(-\frac{\partial f_0}{\partial\varepsilon}\right)\varepsilon\,d\varepsilon,\qquad
\int_0^\infty\!\left(-\frac{\partial f_0}{\partial\varepsilon}\right)\sqrt\varepsilon\,d\varepsilon=\sqrt{E_F}.$$

At low temperature the Sommerfeld expansion of the second relation gives

$$\sqrt\mu\left[1-\frac{\pi^2}{24}\left(\frac{k_BT}{\mu}\right)^2\right]\simeq\sqrt{E_F},\qquad
\mu\simeq E_F\left[1+\frac{\pi^2}{12}\left(\frac{k_BT}{E_F}\right)^2\right].$$

The first integral equals $\mu$ up to exponentially small terms, so $\sigma_{zz}(T)/\sigma_{zz}(0)\simeq\mu/E_F$. In the example at 12 T, $k_BT/E_F=0.184$, and direct integration gives a conductivity increase of about 3%.

In the opposite limit, $k_BT\gg E_F$, use $f_0=e^{(\mu-\varepsilon)/k_BT}$. The two integrals become $k_BTe^{\mu/k_BT}$ and $\tfrac{\sqrt\pi}{2}\sqrt{k_BT}\,e^{\mu/k_BT}$. Eliminating $\mu$,

$$\frac{\sigma_{zz}(T)}{\sigma_{zz}(0)}=\frac2{\sqrt\pi}\sqrt{\frac{k_BT}{E_F}},\qquad
\rho_{zz}(T)=\frac{\sqrt\pi}{2}\sqrt{\frac{E_F}{k_BT}}\,\rho_{zz}(0).$$

Since $\sqrt{E_F}\propto1/B$, the nondegenerate resistivity grows as $B$ at fixed temperature. The typical velocity is then set by temperature, which leaves one factor of $B$, from the density of final orbitals. The second factor in the original law needs a degenerate gas. The linear law is approached slowly: the local exponent is about 1.3 near $k_BT=E_F$ and 1.15 near $3E_F$. It also needs $E_F\ll k_BT\ll|g|\mu_BB$, a window that the example lacks at 12 T, where the spin gap is only about $3E_F$.

The numerical output lists intermediate values for the bare alloy model and the Born impurity rates.

## Numbers as computed

```
INPUTS (rough typical values)
mass = 0.043 m_e; |g| = 4.0; eps_r = 13.9
density = 3.0e+16 cm^-3; temperature = 2.0 K
In fraction = 0.53; alloy potential U = 0.5 eV
lattice constant = 0.587 nm; layer width = 200.0 nm
band gap = 0.8 eV; charged background = 1.0e+15 cm^-3
deformation potential = 7.0 eV; modulus = 1.2e+11 Pa
DERIVED INPUTS
volume per cation = 0.0506 nm^3
disorder strength gamma = 3149.0 meV^2 nm^3
kB T = 0.1723 meV
onset of full spin polarization = 8.35 T
FIELD B = 10 T
magnetic length = 8.113 nm; kF = 0.03898 nm^-1
E_F = 1.3461 meV; spin gap = 2.315 meV
hbar W = 0.1102 meV; backscattering path = 627 nm
rho_zz, B^2 formula = 1.7037 mohm cm
rho_zz, self-consistent Born = 1.6981 mohm cm
FIELD B = 11 T
magnetic length = 7.735 nm; kF = 0.03543 nm^-1
E_F = 1.1125 meV; spin gap = 2.547 meV
hbar W = 0.1334 meV; backscattering path = 471 nm
rho_zz, B^2 formula = 2.0615 mohm cm
rho_zz, self-consistent Born = 2.0472 mohm cm
FIELD B = 12 T
magnetic length = 7.406 nm; kF = 0.03248 nm^-1
E_F = 0.9348 meV; spin gap = 2.778 meV
hbar W = 0.1587 meV; backscattering path = 363 nm
rho_zz, B^2 formula = 2.4534 mohm cm
rho_zz, self-consistent Born = 2.4202 mohm cm
SCALING AND TESTS
formula ratio rho(12 T)/rho(10 T) = 1.4400
self-consistent Born exponent, 10 to 12 T = 1.944
weak-disorder Kubo exponent = 1.9999
weak-disorder Kubo/formula resistivity = 1.00000
NEGLECTED EFFECTS
10 T: kBT/E_F = 0.128; sigma(T)/sigma(0) = 1.0145
10 T: upper-spin Boltzmann factor = 3.61e-03
10 T: nonparabolic rho factor = 1.0740
10 T: charged/alloy backscattering = 0.413
10 T: hbar W/E_F = 0.082; hbar W/kBT = 0.64
10 T: magnetic length/layer width = 0.0406
10 T: single-site g/(hbar v_F) = 8.85e-04
12 T: kBT/E_F = 0.184; sigma(T)/sigma(0) = 1.0325
12 T: upper-spin Boltzmann factor = 2.26e-05
12 T: nonparabolic rho factor = 1.0854
12 T: charged/alloy backscattering = 0.280
12 T: hbar W/E_F = 0.170; hbar W/kBT = 0.92
12 T: magnetic length/layer width = 0.0370
12 T: single-site g/(hbar v_F) = 1.27e-03
acoustic-phonon/alloy strength (equipartition) = 0.0036
interaction parameter r_s = 1.167
```
